# Statistical error of a Green-Kubo thermal conductivity: a program that tests the result

```python
"""
Result under test: for Gaussian heat-current noise the relative standard error
of a one-direction Green-Kubo integral is 2*sqrt(t_c/T), where t_c is the
integration cutoff and T the total length of time origins, for
correlation time << t_c << T.
Symbols: tau = correlation time, share = part of the conductivity carried by a
channel, M = number of equal independent phonon modes carrying the current.
Wander = change of the running integral between two cutoffs.
Correlation functions are scaled so that their integral from 0 to infinity is 1.
Example: rough CaF2-like inputs, model noise, not an atomistic simulation.
"""
from itertools import permutations
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import toeplitz
from scipy.optimize import minimize_scalar
from scipy.signal import lfilter

rng = np.random.default_rng(12345)


def overlap(a, b, v):
    """Integral over u of exp(-|u|/a) exp(-|u+v|/b), for v >= 0."""
    if a == b:
        return (a + v) * np.exp(-v / a)
    return 2*a*b*(a*np.exp(-v/a) - b*np.exp(-v/b)) / (a*a - b*b)


def variance_formula(shares, lives, cutoff, total):
    """Relative variance from the folded integral of the overlap function."""
    v = np.linspace(0, 2*cutoff, 4001)
    d = sum(p*q/(a*b)*overlap(a, b, v)
            for p, a in zip(shares, lives) for q, b in zip(shares, lives))
    return simpson((2*cutoff - v)*d, x=v) / total


def variance_matrix(shares, lives, cutoff, total, dt, start=0.0):
    """Exact variance for a finite Gaussian record, lags from start to cutoff."""
    n, m, m0 = round(total/dt), round(cutoff/dt), round(start/dt)
    times = np.arange(n + m)*dt
    cov = toeplitz(sum(p/a*np.exp(-times/a) for p, a in zip(shares, lives)))
    form = np.zeros((n + m, n + m))
    origins = np.arange(n)
    for k in range(m0, m + 1):
        form[origins, origins + k] = (0.5 if k in (m0, m) else 1.0)*dt/n
    product = 0.5*(form + form.T) @ cov
    return 2*np.sum(product*product.T)


def gaussian_record(runs, steps, step_over_tau):
    """Stationary unit-variance Gaussian noise with exponential correlation."""
    a = np.exp(-step_over_tau)
    noise = rng.standard_normal((runs, steps))
    noise[:, 1:] *= np.sqrt(1 - a*a)
    return lfilter([1.0], [1.0, -a], noise, axis=1)


def green_kubo(current, n, lags, dt):
    """Trapezoid integral of the measured correlation, for several cutoffs."""
    running = np.cumsum(current, axis=1)
    first = current[:, :n]
    results = []
    for m in lags:
        inner = running[:, m:m+n] - running[:, :n]
        inner += 0.5*(first - current[:, m:m+n])
        results.append(dt*np.mean(first*inner, axis=1))
    return np.array(results)


# Exact finite-record variance against the derived formulas (tau = 1).
# Tolerances cover the time step and the finite record length.
matrix_scaled = []
for cutoff in (5.0, 10.0, 20.0):
    exact = variance_matrix([1.0], [1.0], cutoff, 300.0, 0.2)*300.0
    matrix_scaled.append(exact)
    assert abs(exact/(4*cutoff - 3) - 1) < 0.025
two_matrix = variance_matrix([0.8, 0.2], [1.0, 4.0], 10.0, 300.0, 0.2)
two_formula = variance_formula([0.8, 0.2], [1.0, 4.0], 10.0, 300.0)
assert abs(two_matrix/two_formula - 1) < 0.04
wander_start, wander_end = 10.0, 30.0
wander_matrix = 300.0*variance_matrix([1.0], [1.0], wander_end, 300.0, 0.2,
                                      start=wander_start)
wander_scaled = 4*(wander_end - wander_start) - 6
assert abs(wander_matrix/wander_scaled - 1) < 0.025

# Fourth cumulant of one mode energy |z|^2, z complex Gaussian, tau = 1:
# direct sum over the three time differences.
h = 0.25
lag = np.arange(0, 12 + h/2, h)
weight = np.full(lag.size, h)
weight[[0, -1]] *= 0.5
shift = np.arange(-24, 24 + h/2, h)
u, t, s = np.meshgrid(shift, lag, lag, indexing="ij")
points = [t, u, u + s]
cumulant = np.zeros_like(u)
for a, b, c in permutations(points):
    cumulant += np.exp(-0.5*(abs(a) + abs(b-a) + abs(c-b) + abs(c)))
cumulant_sum = h*np.einsum("ijk,j,k->", cumulant, weight, weight)
assert abs(cumulant_sum/30 - 1) < 0.02

# Simulated non-Gaussian current of two opposite modes.
mode_dt, mode_total, mode_cut, modes = 0.2, 400.0, 8.0, 2
mode_n, mode_m = round(mode_total/mode_dt), round(mode_cut/mode_dt)
mode_estimates = []
for batch in range(8):
    current = np.zeros((1000, mode_n + mode_m))
    for k in range(modes):
        x = gaussian_record(1000, mode_n + mode_m, mode_dt/2)
        y = gaussian_record(1000, mode_n + mode_m, mode_dt/2)
        current += (-1)**k*(0.5*(x*x + y*y) - 1)/np.sqrt(modes)
    mode_estimates.append(green_kubo(current, mode_n, [mode_m], mode_dt)[0])
mode_estimates = np.concatenate(mode_estimates)
mode_scaled = np.var(mode_estimates)*mode_total
mode_gauss = 4*mode_cut - 3
mode_predicted = mode_gauss + 30/modes
assert abs(np.mean(mode_estimates) - 1) < 0.03
assert abs(mode_scaled/mode_predicted - 1) < 0.15  # sampling noise

# Worked example: rough inputs; lengths in angstrom, times in ps, energy in eV.
kB = sc.k/sc.e
to_ev = 1e-22/sc.e               # W/(m K) to eV/(ps angstrom K)
kappa_si, temperature, edge, speed, repeat = 10.0, 300.0, 5.5, 40.0, 8
cut, total = 20.0, 20000.0
kappa = kappa_si*to_ev
cells = 4*repeat**3              # primitive cells in the box
box = repeat*edge
heat_capacity = 3*cells*kB/box**3
tau = 3*kappa/(heat_capacity*speed**2)
rms_current = np.sqrt(3*cells/3)*kB*temperature*speed
error = 2*np.sqrt(cut/total)
refined = np.sqrt((4*cut - 3*tau)/total)
target = 0.05
needed = 4*cut/target**2

# Simulated Gaussian records with the example's own times.
dt = 0.5
n, m_half, m_full = round(total/dt), round(cut/2/dt), round(cut/dt)
samples = []
for batch in range(16):
    record = gaussian_record(50, n + m_full, dt/tau)
    samples.append(green_kubo(record, n, [m_half, m_full], dt)/tau)
samples = np.concatenate(samples, axis=1)
simulated = np.std(samples[1])
wander = np.std(samples[1] - samples[0])
wander_leading = np.sqrt(4*(cut/2)/total)
wander_formula = np.sqrt((4*(cut/2) - 6*tau)/total)
assert abs(np.mean(samples[1]) - 1) < 0.02
assert abs(simulated/refined - 1) < 0.10
assert abs(simulated/error - 1) < 0.15
assert abs(wander/wander_formula - 1) < 0.10

# Assumed slow phonon channel: bias, variance and best cutoff.
slow_share, slow_life = 0.2, 10.0
shares, lives = [1 - slow_share, slow_share], [tau, slow_life]


def truncation(cutoff):
    return sum(p*np.exp(-cutoff/a) for p, a in zip(shares, lives))


def square_error(cutoff):
    return truncation(cutoff)**2 + variance_formula(shares, lives, cutoff, total)


best = minimize_scalar(square_error, bounds=(8, 60), method="bounded").x
best_formula = 0.5*slow_life*np.log(slow_share**2*total/(2*slow_life))
assert abs(best/best_formula - 1) < 0.04
slow_stat = np.sqrt(variance_formula(shares, lives, cut, total))

# Wavevectors of the periodic box inside the acoustic Debye sphere.
q_debye = (6*np.pi**2*cells/box**3)**(1/3)
radius = q_debye*box/(2*np.pi)
axis = np.arange(-int(radius) - 1, int(radius) + 2)
nx, ny, nz = np.meshgrid(axis, axis, axis, indexing="ij")
n2 = nx**2 + ny**2 + nz**2
inside = (n2 > 0) & (n2 <= radius**2)
missing = 1 - np.sum(1/n2[inside])/(4*np.pi*radius)
missing_sphere = cells**(-1/3)
assert abs(missing/missing_sphere - 1) < 0.3  # cube against sphere at q = 0
vx2 = nx[inside]**2/n2[inside]
mode_number = 3*np.sum(vx2)**2/np.sum(vx2**2)
assert abs(mode_number/(3*inside.sum())/(5/9) - 1) < 0.05
non_gauss = (30*tau/mode_number)/(4*cut)

# Quantum heat capacity of the acoustic modes, relative to the classical one.
debye_temperature = sc.hbar/sc.e*1e12*speed*q_debye/kB
x_d = debye_temperature/temperature
quantum = 3/x_d**3*quad(lambda y: y**4*np.exp(y)/np.expm1(y)**2, 0, x_d)[0]
hot = 360.0
kappa_hot = kappa_si*temperature/hot

print("TESTS (times in units of tau)")
for cutoff, value in zip((5, 10, 20), matrix_scaled):
    print(f"cutoff {cutoff}: T*rel.variance matrix {value:.2f}, formula {4*cutoff-3}")
print(f"two lifetimes, rel.variance: matrix {two_matrix:.4f}, formula {two_formula:.4f}")
print(f"wander {wander_start:.0f} to {wander_end:.0f}: T*rel.variance matrix {wander_matrix:.2f}, formula {wander_scaled:.0f}")
print(f"fourth-cumulant sum (formula 30): {cumulant_sum:.2f}")
print(f"two modes, cutoff {mode_cut:.0f}, T {mode_total:.0f}: simulated T*variance {mode_scaled:.1f}")
print(f"  formula with cumulant {mode_predicted:.1f}, Gaussian only {mode_gauss:.1f}")
print("EXAMPLE INPUTS (rough, CaF2-like)")
print(f"conductivity: {kappa_si:.0f} W/(m K) = {kappa:.3e} eV/(ps angstrom K)")
print(f"temperature: {temperature:.0f} K")
print(f"cubic cell edge: {edge:.1f} angstrom; box edge: {box:.0f} angstrom")
print(f"acoustic speed: {speed:.0f} angstrom/ps")
print(f"primitive cells: {cells}; acoustic modes: {3*cells}")
print(f"cutoff: {cut:.0f} ps; total time: {total:.0f} ps")
print("EXAMPLE RESULTS")
print(f"acoustic heat capacity: {heat_capacity:.3e} eV/(angstrom^3 K)")
print(f"correlation time tau: {tau:.2f} ps")
print(f"rms heat current, one direction: {rms_current:.1f} eV angstrom/ps")
print(f"relative error 2 sqrt(t_c/T): {100*error:.2f} %")
print(f"relative error with finite tau: {100*refined:.2f} %")
print(f"relative error, {samples.shape[1]} simulated records: {100*simulated:.2f} %")
print(f"absolute error: {error*kappa_si:.2f} W/(m K) = {error*kappa:.2e} eV/(ps angstrom K)")
print(f"three-direction error: {100*error/np.sqrt(3):.2f} %")
print(f"time for {100*target:.0f} % error, one direction: {needed:.0f} ps")
print(f"time for {100*target:.0f} % error, three directions: {needed/3:.0f} ps")
print(f"wander from {cut/2:.0f} to {cut:.0f} ps, simulated: {100*wander:.2f} %")
print(f"  formula with finite tau {100*wander_formula:.2f} %, leading term only {100*wander_leading:.2f} %")
print("NEGLECTED EFFECTS")
print(f"assumed slow channel: share {100*slow_share:.0f} %, lifetime {slow_life:.0f} ps")
print(f"  truncation loss at cutoff: {100*truncation(cut):.2f} %")
print(f"  statistical error: {100*slow_stat:.2f} %")
print(f"  total rms error: {100*np.sqrt(square_error(cut)):.2f} %")
print(f"  best cutoff: numerical {best:.1f} ps, formula {best_formula:.1f} ps")
print(f"effective number of modes M: {mode_number:.0f}")
print(f"non-Gaussian part / Gaussian variance (same lifetime for all modes): {non_gauss:.1e}")
print(f"conductivity missing from box (lifetime ~ 1/q^2): {100*missing:.1f} %")
print(f"acoustic Debye temperature: {debye_temperature:.0f} K")
print(f"quantum/classical acoustic heat capacity: {quantum:.3f}")
print(f"conductivity at {hot:.0f} K if ~ 1/temperature: {kappa_hot:.2f} W/(m K)")
print("checks complete")
```

Printed output:

```
TESTS (times in units of tau)
cutoff 5: T*rel.variance matrix 17.07, formula 17
cutoff 10: T*rel.variance matrix 37.13, formula 37
cutoff 20: T*rel.variance matrix 77.27, formula 77
two lifetimes, rel.variance: matrix 0.1166, formula 0.1165
wander 10 to 30: T*rel.variance matrix 74.26, formula 74
fourth-cumulant sum (formula 30): 30.18
two modes, cutoff 8, T 400: simulated T*variance 44.2
  formula with cumulant 44.0, Gaussian only 29.0
EXAMPLE INPUTS (rough, CaF2-like)
conductivity: 10 W/(m K) = 6.242e-03 eV/(ps angstrom K)
temperature: 300 K
cubic cell edge: 5.5 angstrom; box edge: 44 angstrom
acoustic speed: 40 angstrom/ps
primitive cells: 2048; acoustic modes: 6144
cutoff: 20 ps; total time: 20000 ps
EXAMPLE RESULTS
acoustic heat capacity: 6.215e-06 eV/(angstrom^3 K)
correlation time tau: 1.88 ps
rms heat current, one direction: 46.8 eV angstrom/ps
relative error 2 sqrt(t_c/T): 6.32 %
relative error with finite tau: 6.10 %
relative error, 800 simulated records: 5.95 %
absolute error: 0.63 W/(m K) = 3.95e-04 eV/(ps angstrom K)
three-direction error: 3.65 %
time for 5 % error, one direction: 32000 ps
time for 5 % error, three directions: 10667 ps
wander from 10 to 20 ps, simulated: 3.80 %
  formula with finite tau 3.79 %, leading term only 4.47 %
NEGLECTED EFFECTS
assumed slow channel: share 20 %, lifetime 10 ps
  truncation loss at cutoff: 2.71 %
  statistical error: 5.86 %
  total rms error: 6.46 %
  best cutoff: numerical 18.5 ps, formula 18.4 ps
effective number of modes M: 3524
non-Gaussian part / Gaussian variance (same lifetime for all modes): 2.0e-04
conductivity missing from box (lifetime ~ 1/q^2): 8.1 %
acoustic Debye temperature: 344 K
quantum/classical acoustic heat capacity: 0.937
conductivity at 360 K if ~ 1/temperature: 8.33 W/(m K)
checks complete
```
